Choosing sublayers and dose steps for bleaching with standing waves

A resist-exposure calculation can look converged and still be wrong. In the film treated below, with 45 sublayers and the light field recomputed halfway through each dose step, doubling the number of steps from 200 to 400 changes the computed photoactive-compound profile by at most 2×10⁻⁷. The same profile differs from the continuous solution by up to 1.4×10⁻³. Refining the dose has reached a limit, but it is the limit of the coarse depth grid. The opposite fault is larger: with 135 sublayers and ten steps, keeping the light field frozen during each step leaves an error of 0.016. All these errors are absolute errors in m, the remaining fraction of photoactive compound, which lies between 0 and 1.

Three settings control the result: the sublayer thickness h, the dose step ΔD, and whether the field is recomputed within a step.

**What the calculation solves**

A film occupies 0 < z < d, with z pointing down, between a transparent medium of real index n₀ and a thick substrate of complex index Nₛ. One plane wave arrives at normal incidence. Fields vary as exp(−iωt), and the algebra uses Gaussian-type atomic units, in which c ≈ 137 and k₀ = ω/c. Scattering and lateral variation are left out. The resist index is N = n + iκ, with n constant and

2k₀κ = Am + B.

A is the absorption that bleaches and B the absorption that remains. The electric field obeys

E″ + k₀²N²E = 0.

The intensity that drives the chemistry follows from energy conservation. Faraday's law gives the magnetic field as E′/(ik₀), so the time-averaged downward flux is

S = (c/8πk₀) Im(E*E′).

Differentiate S. The term Im(E′*E′) vanishes, and the field equation replaces E″:

dS/dz = −(ck₀/8π) Im(N²)|E|², with Im(N²) = 2nκ.

The incident flux is cn₀|E₀|²/8π. Dividing by it, and writing e = E/E₀, gives the absorbed fraction per unit depth:

2k₀κ(n/n₀)|e|² = (Am + B)I, where I = (n/n₀)|e|².

Thus I is the local intensity relative to the incident one. The factor n/n₀ is needed because a wave of given amplitude carries more flux in a medium of higher index.

Each intact molecule is assumed to have a fixed cross section and conversion yield, and the result to depend on dose but not on dose rate. With D the incident dose, Dill's law is then

∂m/∂D = −C I m, m(z,0) = 1.

The two equations are coupled: m fixes the absorption, the absorption fixes the field, and the field changes m.

**The multilayer field**

Divide the film into K sublayers of thickness h = d/K and give each the value of m at its centre. Let u be the field before normalization and p = u′/k₀. Both are continuous at interfaces. In a uniform sublayer,

u(ζ) = u(z) cos[k₀N(ζ−z)] + [p(z)/N] sin[k₀N(ζ−z)].

Moving upward by half a sublayer means ζ = z − h/2. With φ = k₀Nh/2, this formula and its derivative give

u ← u cos φ − (p/N) sin φ
p ← p cos φ + Nu sin φ,

where both right-hand sides use the old values. The first half-step reaches the centre, where u is stored; the second reaches the upper face.

The substrate contains only a downward wave, so the sweep starts at z = d with u = 1 and p = iNₛ. Above the film there is an incident amplitude a and a reflected amplitude b:

u = a + b, p = in₀(a − b).

Adding u and p/(in₀) isolates the incident part:

a = [u + p/(in₀)]/2, and then e = u/a.

The division is safe. The quantity Im(u*p), proportional to the flux, equals n₀(|a|² − |b|²) at the top and Re Nₛ at the bottom. Absorption cannot make flux grow downward, hence

n₀|a|² ≥ n₀(|a|² − |b|²) ≥ Re Nₛ, so |a|² ≥ Re Nₛ/n₀.

For any profile with 0 ≤ m ≤ 1, a therefore stays away from zero, provided Re Nₛ > 0.

This bound also limits how strongly the field reacts to m. The equations u′ = k₀p and p′ = −k₀N²u have bounded coefficients, so over a finite film u, p and their response to a change of N² are bounded. Since a is bounded below, there is a constant L, independent of h, with

max|I₁ − I₂| ≤ L max|m₁ − m₂|.

**Why the sublayer error is second order**

Write ε = N² for the continuous film and ε_h for its stepwise copy with correct centre values. Subtract the two field equations. The difference w = u_h − u obeys

w″ + k₀²εw = −k₀²(ε_h − ε)u_h,

with w = w′ = 0 at the substrate. Let G(z,ζ) solve the equation without a source, with G = 0 and ∂G/∂z = 1 at z = ζ. Variation of constants, integrating upward from d, gives

w(z) = k₀² ∫ from z to d of G(z,ζ)[ε_h(ζ) − ε(ζ)]u_h(ζ) dζ.

In a sublayer centred at z_j set s = ζ − z_j. Then

ε_h − ε = −ε′(z_j)s + O(s²)
G u_h = F₀ + F₁s + O(s²).

The product −ε′F₀s integrates to zero between −h/2 and h/2. What remains is O(h²) over a length h, or O(h³). There are d/h sublayers, so the sum is O(h²). If z is itself a centre, one half-sublayer lacks the cancellation. There G is O(h), because it vanishes at the observation point, the index error is O(h) and the length is h/2, so this piece is also O(h³). The amplitude a is evaluated at the top face, where all sublayers are complete, and its error is O(h²) too.

The argument needs a smooth m. This holds here because m starts uniform and is then shaped by a field with bounded second derivative. If the initial concentration jumps inside a sublayer, the index error there is of order one over a length of order h, and the accuracy drops to first order. A sublayer boundary belongs at every such jump and at every material interface.

Now follow the dose. With y = −ln m, Dill's law becomes dy/dD = CI. The centre values of the continuous solution satisfy the sublayer equations up to a residual of at most Cγh², with γ a constant. Let q be the largest difference in y. Since |exp(−y₁) − exp(−y₂)| ≤ |y₁ − y₂| for positive y,

q(D) ≤ ∫ from 0 to D of [CLq + Cγh²] dD′.

Gronwall's inequality turns this into

q(D) ≤ (γh²/L)[exp(CLD) − 1],

and the error in m is no larger than q.

**Frozen field or midpoint field**

For a field held constant during a step, Dill's law is solved by

m_new = m exp(−C I ΔD).

The exponential keeps m positive and no greater than one for any step. The remaining error comes from the change of I. Write the sublayer equations as dy/dD = R(y), with R′ the matrix of derivatives. The true solution after one step is

y + ΔD R + ½ΔD² R′R + O(ΔD³).

The frozen update gives y + ΔD R, an error of O(ΔD²) per step. The midpoint update first predicts y* = y + ½ΔD R(y), solves the field again, and uses the new rate for the whole step:

y + ΔD R(y*) = y + ΔD R + ½ΔD² R′R + O(ΔD³).

The second-order terms agree, so the error per step is O(ΔD³). If an update multiplies earlier errors by at most 1 + ΛΔD, then

q_new ≤ (1 + ΛΔD)q + γ′ΔDʳ⁺¹,

with r = 1 for frozen and r = 2 for midpoint. Summing over D/ΔD steps gives an accumulated error of at most (γ′ΔDʳ/Λ)[exp(ΛD) − 1]. The constants do not depend on h, because they rest on bounds of N² and a. For fixed d and total dose, the complete result is

max error in m ≤ K₁h² + K₂ΔDʳ.

The two terms add, which explains the opening example: reducing one leaves the other. No stability condition ties ΔD to h.

The bound also fixes the balance. To reach a tolerance τ, h must scale as √τ. Midpoint stepping needs ΔD ∝ √τ, hence ΔD ∝ h; frozen stepping needs ΔD ∝ τ, hence ΔD ∝ h². Work is proportional to the number of sublayers times the number of field solutions, so it grows as 1/τ for midpoint and as τ^(−3/2) for frozen field. The second field solution in each midpoint step costs only a factor of two.

**A limit without standing waves**

Suppose the media above and below match the real index of the resist, B = 0, and κ/n is small. Reflections then have amplitudes of order κ/n. When they are dropped, I is the downward flux, with I(0) = 1 and ∂I/∂z = −AmI. Since y = C∫I dD,

∂y/∂z = −A∫CmI dD = A∫(∂m/∂D) dD = −A(1 − e^(−y)).

Multiplying by e^y gives ∂(e^y − 1)/∂z = −A(e^y − 1). At the top y = CD, so

m = 1/[1 + (exp(CD) − 1)exp(−Az)].

The neglected interference is linear in the reflected amplitude. For A = 0.80/µm, d = 700 nm and the dose, C and n used below, the wave calculation with 200 sublayers and 200 midpoint steps departs from this formula by at most 2.6×10⁻³. With A ten times smaller and d ten times larger, which keeps Ad fixed, the departure is 2.6×10⁻⁴. The closed formula is useful when reflections at both faces are suppressed and B is negligible. With both faces matched, B = 0.05/µm alone raises the departure in the 700 nm film to 0.016. The formula cannot describe a film on a bare reflecting substrate.

**A film on silicon**

Take a wavelength of 365 nm, d = 700 nm, n = 1.70, A = 0.80/µm, B = 0.05/µm, C = 0.018 cm²/mJ and a dose of 100 mJ/cm². Air lies above, and the substrate index is 6.5 + 2.7i. Before exposure,

κ = (0.85×10⁻³ nm⁻¹)(365 nm)/(4π) = 0.0247.

The film then reflects 1.9% of the light, absorbs 61.7% and passes 36.4% into the silicon. After exposure it absorbs 12.4% and reflects 18.5%. The last digits belong to this rounded substrate index: 6.52 + 2.71i shifts the percentages by up to about 0.1 point, and 6.55 + 2.6i by up to about 0.3. Bleaching thus alters the interference as well as the absorption.

Consider one midpoint step of 12.5 mJ/cm² with 45 sublayers, at a depth of 350 nm. The initial intensity is I = 1.2075; it can exceed one because downward and upward waves add. The half-step gives

m* = exp(−0.018 × 1.2075 × 6.25) = 0.8730.

When all sublayers have been updated in this way, the new field gives I = 1.3015 at the same depth, and the full step is

m = exp(−0.018 × 1.3015 × 12.5) = 0.7461.

The frozen field would have given exp(−0.018 × 1.2075 × 12.5) = 0.762. It lags behind the bleaching, and here it leaves too much compound. Where bleaching lowers the local intensity, the sign is reversed. Averaged over this film at full dose, the frozen field leaves m too high, by 4×10⁻⁴ with 80 steps and 135 sublayers.

To measure the complete error, the continuous equations were solved without sublayers, by Chebyshev collocation in depth and adaptive high-order integration in dose. Raising the polynomial degree from 120 to 160 changed that profile by 2×10⁻⁸. The largest errors at the 45 centres of the coarsest grid are:

Midpoint field
45 sublayers, 8 steps: 1.5×10⁻³
135 sublayers, 24 steps: 1.7×10⁻⁴
405 sublayers, 72 steps: 1.8×10⁻⁵

Frozen field
45 sublayers, 8 steps: 1.8×10⁻²
135 sublayers, 72 steps: 1.9×10⁻³
405 sublayers, 648 steps: 2.2×10⁻⁴

Each line improves on the one before by about nine, as the balanced rules require. A finer grid has further centres where the error can be somewhat larger: over all 135 centres, the midpoint run with 24 steps has an error of 2.1×10⁻⁴. On the finest grid the midpoint method uses 144 field solutions and the frozen method 648, yet the midpoint error is about twelve times smaller.

The orders also appear separately. With the dose integral converged, and at the same 45 centres, 45, 135 and 405 sublayers give errors of 1.35×10⁻³, 1.51×10⁻⁴ and 1.68×10⁻⁵. With 135 sublayers held fixed, going from 40 to 80 steps lowers the dose error from 4.0×10⁻³ to 2.0×10⁻³ for the frozen field, and from 7.0×10⁻⁶ to 1.8×10⁻⁶ for the midpoint field.

The final m ranges from 0.006 to 0.77 through the film, with a mean of 0.20. Its maxima are 107.4 nm apart on average. This is the standing-wave period λ/(2n), since the interference of opposite waves varies as cos(2k₀nz + constant). The coarsest grid therefore has about seven sublayers per period, and the middle one about 21. So few suffice because a uniform layer is solved without discretization error at any thickness; only the variation of the small absorptive part of N² has to be resolved.

**Choosing the settings**

Use the midpoint field when it is available. For a film like this one, start with about seven sublayers per standing-wave period and eight dose steps. Then triple both numbers. Tripling preserves the old centres, because (j + ½)h = (3j + 1 + ½)(h/3), so profiles can be compared without interpolation.

Once errors fall ninefold, the leading error of the coarse result is nine times that of the fine one. Their difference is eight fine-grid errors, which gives the estimate

error of fine result ≈ |m_coarse − m_fine|/8.

At a depth of 692.2 nm, the first two midpoint calculations give 0.50476 and 0.50372. The estimate is 0.00104/8 = 0.00013. The continuous value is 0.50359, so the actual error is also 0.00013. Over the 45 shared centres the estimate lies between 0.88 and 1.03 times the actual error; it says nothing directly about the other centres of the fine grid.

With a frozen field, triple the sublayers but multiply the dose steps by nine; the same estimate then applies. A thicker film, a larger dose or stronger bleaching changes K₁ and K₂, so the starting numbers should be tested again. Centre values also do not sample the film faces, which matters if the extreme values of m are wanted.

**When further refinement stops helping**

The parameters are rough typical values for a novolac/diazonaphthoquinone resist exposed at the mercury i-line. Real exposures break the assumptions of one direction, one wavelength and constant n. These effects were sized with 135 sublayers and 72 midpoint steps, changing one input at a time.

Suppose the bleaching absorption lies near the peak of a single Lorentz line, with peak κ = Aλ/(4π) = 0.0232. If its width is small compared with its frequency, such a line adds almost nothing to the real index at its peak, and at most about half the peak κ, or 0.0116, on its flanks. The flank value is used here as a rough size for the index change, not as a bound. Letting n change by 0.0116 on full bleaching, with either sign, changes m at the sublayer centres by up to 0.11. A 2 nm increase of wavelength, with the material parameters held fixed, also gives 0.11. Light incident from air with a sine of 0.3, polarized perpendicular to the plane of incidence and with the same dose per wafer area, gives 0.31. Between the centres the largest changes are greater by up to about 0.003. In this 700 nm film the mean of m changes by less than 0.006 in each of these cases, so the compound is mainly redistributed in depth. This steadiness of the mean depends on the thickness: at 675 or 725 nm the same changes move it by 0.01 to 0.04. A real source averages over angles and wavelengths, so the single-ray figures are sizes of sensitivity and not predicted errors.

A later bake can matter still more. Gaussian diffusion with a rough rms length of 40 nm, and no loss through the faces, reduces the range of m over the sublayer centres from 0.75 to 0.11. The temperature rise is small for a lamp exposure of about 0.2 s. With a rough resist conductivity of 0.2 W/(m K), the temperature difference across the film is then only about 0.02 K. If an isolated wafer 0.725 mm thick, with a heat capacity of about 1.65×10⁶ J/(m³ K), kept the whole dose, it would warm by 0.8 K. A short pulse carrying the same dose could heat the film much more.

For this film, 135 sublayers and 24 midpoint steps already bring the numerical error hundreds of times below the estimated effect of the index change. Beyond that point, better optical constants and a description of the source and the bake improve the prediction more than a finer grid does.
